# Rank-one and rank-two relaxation of a dipole hopping among tetrahedral directions: verification in Python

```python
# RESULT UNDER TEST: a dipole hopping among four tetrahedral directions, with
# rate k to EACH other direction, has C1(t) = C2(t) = exp(-4 k t), where
# C_l(t) = <P_l(n(0).n(t))>, P_l = Legendre polynomial, n = unit direction.
# Rate matrix W: dp/dt = W p, with W[j, i] = rate from direction i to j.
# Example: zinc vacancy beside chlorine in ZnS (rough round parameters).
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import eval_legendre, expit

corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
directions = corners / np.sqrt(3.0)
cosines = directions @ directions.T
uniform = np.full(4, 0.25)
rng = np.random.default_rng(7)


def matrix_from_rates(rates):
    """Rate matrix from off-diagonal rates; each column sums to zero."""
    w = np.array(rates, dtype=float)
    np.fill_diagonal(w, 0.0)
    return w - np.diag(w.sum(axis=0))


def biased_matrix(k, bias):
    """bias = dipole * field / thermal energy (vector); symmetric barrier."""
    energy = -directions @ bias
    return matrix_from_rates(
        k * np.exp(-(energy[:, None] - energy[None, :]) / 2))


def correlation(rank, w, start, t):
    """Correlation from its definition, using the matrix exponential."""
    propagator = expm(w * t)
    return float(np.sum(propagator * eval_legendre(rank, cosines)
                        * start[None, :]))


# ---- geometry -----------------------------------------------------------
assert np.allclose(directions.sum(axis=0), 0)
assert np.allclose(cosines[~np.eye(4, dtype=bool)], -1 / 3)
x, y, z = directions.T
assert np.allclose(x * y, z / np.sqrt(3))
assert np.allclose(y * z, x / np.sqrt(3))
assert np.allclose(z * x, y / np.sqrt(3))
assert np.allclose(x**2 - y**2, 0) and np.allclose(3 * z**2 - 1, 0)
assert np.ptp(x * y * z) < 1e-14 and abs(x[0] * y[0] * z[0]) > 0.1

# ---- main result, for several rates, times and starting distributions ----
for k_test in (0.3, 1.7):
    w = matrix_from_rates(np.full((4, 4), k_test))
    assert np.allclose(np.diag(w), -3 * k_test)
    for t in (0.0, 0.1, 0.8, 2.0):
        decay = np.exp(-4 * k_test * t)
        assert np.allclose(np.diag(expm(w * t)), 0.25 + 0.75 * decay)
        for start in (uniform, np.eye(4)[2], rng.dirichlet(np.ones(4))):
            assert abs(correlation(1, w, start, t) - decay) < 1e-11
            assert abs(correlation(2, w, start, t) - decay) < 1e-11
            assert abs(correlation(3, w, start, t)
                       - (5 + 4 * decay) / 9) < 1e-11
        # Single components along an arbitrary laboratory axis.
        axis = rng.normal(size=3)
        axis /= np.linalg.norm(axis)
        for rank in (1, 2):
            f = eval_legendre(rank, directions @ axis)
            assert np.allclose(expm(w * t).T @ f, decay * f, atol=1e-11)

# ---- unequal rates: C1 = C2 survives, the single rate 4k does not --------
w_unequal = matrix_from_rates(rng.uniform(0.1, 3.0, (4, 4)))
start = rng.dirichlet(np.ones(4))
c_unequal = []
for t in (0.1, 0.3, 1.0):
    c1 = correlation(1, w_unequal, start, t)
    assert abs(c1 - correlation(2, w_unequal, start, t)) < 1e-12
    c_unequal.append(c1)
effective = -np.log(np.abs(c_unequal)) / np.array([0.1, 0.3, 1.0])
assert np.ptp(effective) > 0.01

# ---- mean cosine after n jumps, by listing every path -------------------
for n_jumps in range(1, 7):
    path_cosines = []
    for steps in itertools.product((1, 2, 3), repeat=n_jumps):
        path_cosines.append(cosines[0, sum(steps) % 4])
    assert abs(np.mean(path_cosines) - (-1 / 3)**n_jumps) < 1e-12

# ---- rotational diffusion: eigenvalues of the operator on a grid ---------
cells = 400
h = 2 / cells
edges = np.linspace(-1, 1, cells + 1)
flux = (1 - edges**2) / h**2
diffusion = eigh_tridiagonal(flux[:-1] + flux[1:], -flux[1:-1],
                             select='i', select_range=(0, 3))[0]
assert np.allclose(diffusion, [0, 2, 6, 12], atol=2e-3)
diffusion_ratio = diffusion[2] / diffusion[1]


# ---- linear response of the driven master equation ----------------------
def response(omega, k, axis):
    """Mean n along the field per unit (dipole*field/thermal energy)."""
    step = 1e-4
    drive = (biased_matrix(k, step * axis)
             - biased_matrix(k, -step * axis)) @ uniform / (2 * step)
    change = np.linalg.solve(1j * omega * np.eye(4)
                             - biased_matrix(k, 0 * axis), drive)
    return (directions @ axis) @ change


for omega in (0.2, 4.0, 30.0):
    axis = rng.normal(size=3)
    axis /= np.linalg.norm(axis)
    assert abs(response(omega, 1.0, axis)
               - (1 / 3) / (1 + 1j * omega / 4)) < 1e-7
peak = minimize_scalar(
    lambda s: response(np.exp(s), 1.0, np.array([0, 0, 1.0])).imag,
    bounds=(-2, 5), method='bounded', options={'xatol': 1e-8})
assert abs(np.exp(peak.x) - 4) < 1e-3

# ---- worked example: rough inputs ---------------------------------------
barrier_eV, attempt, temperature = 1.0, 1e13, 400.0
lattice_nm, permittivity, density_cm3 = 0.54, 8.3, 1e18
vacancy_charge, zinc_mass_u, probe_MVcm = 2.0, 65.4, 0.01
kB_eV = sc.k / sc.e
kT = kB_eV * temperature
k = attempt * np.exp(-barrier_eV / kT)
w = matrix_from_rates(np.full((4, 4), k))
rates = np.sort(-np.linalg.eigvalsh(w))
tau = 1 / rates[1]
assert np.allclose(rates[1:], 4 * k)
bond_nm = lattice_nm * np.sqrt(3) / 4
dipole_enm = vacancy_charge * bond_nm
dipole_SI = dipole_enm * sc.e * 1e-9
density = density_cm3 * 1e6

# Dielectric step: formula against a direct Boltzmann average.
step_eps = density * dipole_SI**2 / (3 * sc.epsilon_0 * sc.k * temperature)
probe_V_nm = probe_MVcm * 0.1
bias_probe = dipole_enm * probe_V_nm / kT


def boltzmann_mean(b):
    weights = np.exp(b * z)
    return np.sum(weights * z) / np.sum(weights)


mean_n = (boltzmann_mean(bias_probe) - boltzmann_mean(-bias_probe)) / 2
step_direct = density * dipole_SI * mean_n / (sc.epsilon_0 * probe_V_nm * 1e9)
assert abs(step_direct / step_eps - 1) < 1e-3

# ---- sizes of neglected effects -----------------------------------------
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # V nm for one charge e
spacing_nm = (3 / (4 * np.pi * density))**(1 / 3) * 1e9
neighbour_V_nm = coulomb / (permittivity * spacing_nm**2)
bias_neighbour = dipole_enm * neighbour_V_nm / kT


def rate_range(bias):
    """Extreme relaxation rates in units of k over many field directions."""
    count = 400
    i = np.arange(count) + 0.5
    height, angle = 1 - 2 * i / count, np.pi * (1 + 5**0.5) * i
    radius = np.sqrt(1 - height**2)
    axes = np.column_stack((radius * np.cos(angle),
                            radius * np.sin(angle), height))
    axes = np.vstack((axes, directions, -directions))
    found = [np.sort(-np.linalg.eigvals(biased_matrix(1.0, bias * a)).real)[1:]
             for a in axes]
    return np.min(found), np.max(found)


probe_low, probe_high = rate_range(bias_probe)
near_low, near_high = rate_range(bias_neighbour)

# Tunnelling: cosine barrier, thermal average of parabolic transmission.
jump_nm = np.linalg.norm(directions[0] - directions[1]) * bond_nm


def potential(s_nm):
    return barrier_eV / 2 * (1 - np.cos(2 * np.pi * s_nm / jump_nm))


d = 1e-4
top = jump_nm / 2
curvature = (potential(top + d) - 2 * potential(top)
             + potential(top - d)) / d**2 * sc.e * 1e18
omega_top = np.sqrt(-curvature / (zinc_mass_u * sc.atomic_mass))
quantum = sc.hbar * omega_top / (sc.k * temperature)
tunnel_factor = quad(lambda e: np.exp(-e) * expit(2 * np.pi * e / quantum),
                     -barrier_eV / kT, 40, points=[-1, 0, 1], limit=300)[0]
assert abs(tunnel_factor - (1 + quantum**2 / 24)) < 1e-4

# Vacancy jumps on the zinc sublattice; positions in quarter lattice units.
moves = [m for m in itertools.product((-2, 0, 2), repeat=3)
         if np.count_nonzero(m) == 2]
targets = np.array([corners[0] + np.array(m) for m in moves])
distance_nm = np.linalg.norm(targets, axis=1) * lattice_nm / 4
stays = np.isclose(distance_nm, bond_nm)
assert len(moves) == 12 and stays.sum() == 3
assert ({tuple(r) for r in targets[stays].tolist()}
        == {tuple(r) for r in corners[1:].tolist()})
cost_eV = (vacancy_charge * coulomb / permittivity
           * (1 / bond_nm - 1 / distance_nm[~stays]))
escape_ratio = np.sum(np.exp(-cost_eV / (2 * kT))) / 4
hiding_sigma = sc.epsilon_0 * (step_eps / 2) / tau / 100   # S/cm
k_300 = attempt * np.exp(-barrier_eV / (kB_eV * 300))

print("INPUTS (rough, Cl-doped ZnS)")
print(f"barrier = {barrier_eV:.2f} eV; attempt frequency = {attempt:.1e} 1/s")
print(f"temperature = {temperature:.0f} K; thermal energy = {kT:.5f} eV")
print(f"lattice constant = {lattice_nm:.2f} nm; permittivity = {permittivity}")
print(f"pair density = {density_cm3:.1e} cm^-3; Zn mass = {zinc_mass_u} u")
print(f"vacancy charge = -{vacancy_charge:.0f} e; probe = {probe_MVcm} MV/cm")
print("RELAXATION")
print(f"k to each other direction = {k:.4f} 1/s")
print(f"total leaving rate 3k = {-w[0, 0]:.4f} 1/s")
print(f"mean stay = {-1e3 / w[0, 0]:.2f} ms")
print(f"relaxation rate, from eigenvalue = {rates[1]:.4f} 1/s")
print(f"relaxation rate / k = {rates[1] / k:.6f}")
print(f"relaxation time, ranks 1 and 2 = {tau * 1e3:.2f} ms")
print(f"loss-peak frequency = {np.exp(peak.x) * k / (2 * np.pi):.3f} Hz")
for t_ms in (20, 50, 100, 200, 400):
    c = [correlation(r, w, uniform, t_ms / 1e3) for r in (1, 2, 3)]
    print(f"t = {t_ms} ms: C1 = {c[0]:.5f}, C2 = {c[1]:.5f}, C3 = {c[2]:.5f}")
print(f"diffusion: rank-2 rate / rank-1 rate = {diffusion_ratio:.3f}")
print(f"diffusion, same rank-1 time: rank-2 time = "
      f"{tau * 1e3 / diffusion_ratio:.2f} ms")
print("DIELECTRIC STEP")
print(f"Zn-S bond = {bond_nm:.4f} nm; moving dipole = {dipole_enm:.4f} e nm")
print(f"step in relative permittivity = {step_eps:.4f}")
print("NEGLECTED EFFECTS")
print(f"probe field: dipole energy / thermal energy = {bias_probe:.4f}")
print(f"probe field: rates / k from {probe_low:.4f} to {probe_high:.4f}")
print(f"charged neighbour: distance = {spacing_nm:.2f} nm")
print(f"charged neighbour: field = {neighbour_V_nm * 10:.4f} MV/cm")
print(f"charged neighbour: energy / thermal energy = {bias_neighbour:.4f}")
print(f"charged neighbour: rates / k from {near_low:.4f} to {near_high:.4f}")
print(f"jump length = {jump_nm:.4f} nm")
print(f"tunnelling multiplies k by {tunnel_factor:.5f}")
print(f"escape: smallest point-charge cost = {cost_eV.min():.3f} eV")
print(f"escape: total escape rate / 4k = {escape_ratio:.2e}")
print(f"conductivity equal to peak dipole loss = {hiding_sigma:.2e} S/cm")
print(f"barrier 0.1 eV higher: time multiplied by {np.exp(0.1 / kT):.1f}")
print(f"relaxation time at 300 K = {1 / (4 * k_300):.0f} s")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough, Cl-doped ZnS)
barrier = 1.00 eV; attempt frequency = 1.0e+13 1/s
temperature = 400 K; thermal energy = 0.03447 eV
lattice constant = 0.54 nm; permittivity = 8.3
pair density = 1.0e+18 cm^-3; Zn mass = 65.4 u
vacancy charge = -2 e; probe = 0.01 MV/cm
RELAXATION
k to each other direction = 2.5151 1/s
total leaving rate 3k = 7.5453 1/s
mean stay = 132.53 ms
relaxation rate, from eigenvalue = 10.0604 1/s
relaxation rate / k = 4.000000
relaxation time, ranks 1 and 2 = 99.40 ms
loss-peak frequency = 1.601 Hz
t = 20 ms: C1 = 0.81774, C2 = 0.81774, C3 = 0.91900
t = 50 ms: C1 = 0.60470, C2 = 0.60470, C3 = 0.82431
t = 100 ms: C1 = 0.36566, C2 = 0.36566, C3 = 0.71807
t = 200 ms: C1 = 0.13371, C2 = 0.13371, C3 = 0.61498
t = 400 ms: C1 = 0.01788, C2 = 0.01788, C3 = 0.56350
diffusion: rank-2 rate / rank-1 rate = 3.000
diffusion, same rank-1 time: rank-2 time = 33.13 ms
DIELECTRIC STEP
Zn-S bond = 0.2338 nm; moving dipole = 0.4677 e nm
step in relative permittivity = 0.0383
NEGLECTED EFFECTS
probe field: dipole energy / thermal energy = 0.0136
probe field: rates / k from 3.9821 to 4.0183
charged neighbour: distance = 6.20 nm
charged neighbour: field = 0.0451 MV/cm
charged neighbour: energy / thermal energy = 0.0612
charged neighbour: rates / k from 3.9218 to 4.0849
jump length = 0.3818 nm
tunnelling multiplies k by 1.00304
escape: smallest point-charge cost = 0.709 eV
escape: total escape rate / 4k = 5.30e-05
conductivity equal to peak dipole loss = 1.70e-14 S/cm
barrier 0.1 eV higher: time multiplied by 18.2
relaxation time at 300 K = 1575 s
ALL CHECKS PASSED
```
